Dear colleague,

The closed-shell Hartree–Fock equations can be rewritten as integral equations that contain no derivative of an orbital and refer to no basis set. I derive that form below, together with a correction to the orbital energy that is likewise free of derivatives. I then carry out one step of the resulting iteration for H₂, so that you can follow it with numbers.

1. Premises

I use atomic units, with lengths in bohr and energies in hartree. The Hamiltonian is nonrelativistic, the nuclei are fixed point charges Z_A at positions A, and the molecule is alone in unbounded space. The wave function is a single determinant of n real, orthonormal spatial orbitals φ₁, …, φₙ, each occupied by two electrons of opposite spin.

I write ⟨χ|χ′⟩ for the integral of the product χχ′ over all space, and ‖χ‖² = ⟨χ|χ⟩. I call a function admissible if both it and its gradient are square integrable, so that its kinetic energy is finite, and I measure its size by ‖χ‖₁, where ‖χ‖₁² = ‖χ‖² + ‖∇χ‖². The orbitals are to be admissible, and their second derivatives are understood in the sense of distributions. My last premise is that the occupied orbital energies, defined in the next section, are all negative.

2. The differential equations

With T = −½∇² and V_nuc(r) = −Σ_A Z_A/|r − A|, the energy of the determinant is

E = 2 Σᵢ ⟨φᵢ|T + V_nuc|φᵢ⟩ + Σᵢ Σⱼ [2(ii|jj) − (ij|ij)] + E_nn,   (1)

where E_nn is the constant repulsion of the nuclei and

(ij|kl) = ∬ φᵢ(r) φⱼ(r) φₖ(r′) φₗ(r′) / |r − r′| d³r d³r′.

Define the Coulomb potential J of all 2n electrons and the exchange operator K by

J(r) = 2 Σⱼ ∫ φⱼ(r′)² / |r − r′| d³r′,

(Kχ)(r) = Σⱼ φⱼ(r) ∫ φⱼ(r′) χ(r′) / |r − r′| d³r′.

Please note that in this convention the factor 2 for spin is inside J. Put V = V_nuc + J − K, and call F = T + V the Fock operator. Both are real and symmetric.

Now vary the orbitals. Each one-electron term of (1) contains an orbital twice and carries a factor 2, so these terms change by 4 Σᵢ ⟨δφᵢ|T + V_nuc|φᵢ⟩. Each two-electron integral contains four orbital factors, whose variations contribute equally after summation over i and j, so these terms change by 4 Σᵢ ⟨δφᵢ|J − K|φᵢ⟩. Together,

δE = 4 Σᵢ ⟨δφᵢ|F|φᵢ⟩.

To keep the orbitals orthonormal, subtract 2 Σᵢ Σⱼ λᵢⱼ (⟨φᵢ|φⱼ⟩ − δᵢⱼ) from E, with a symmetric matrix λ of Lagrange multipliers. Stationarity for arbitrary δφᵢ requires Fφᵢ = Σⱼ λᵢⱼ φⱼ. The scalar product with φⱼ identifies λᵢⱼ as Fᵢⱼ = ⟨φᵢ|F|φⱼ⟩, and the Hartree–Fock equations are

(T + V) φᵢ = Σⱼ Fᵢⱼ φⱼ.   (2)

J and K depend on the orbitals through the sum Σⱼ φⱼ(r)φⱼ(r′), which is unchanged when the orbitals are mixed by an orthogonal matrix. We may therefore choose the mixing that diagonalises the symmetric matrix Fᵢⱼ. The resulting orbitals are called canonical, and the eigenvalues εₖ are the orbital energies. For any other set, obtained from the canonical one by an orthogonal matrix U,

Fᵢᵢ = Σₖ Uᵢₖ² εₖ < 0,

because the weights Uᵢₖ² add up to one and every εₖ is negative. Thus the diagonal elements are negative for canonical and noncanonical orbitals alike.

We shall also need to know that the Coulomb singularities leave Vχ square integrable. Hardy's inequality states that ‖χ/|r − A|‖ ≤ 2‖∇χ‖ for every admissible χ and every point A, and this bounds V_nuc χ. Combined with the Cauchy–Schwarz inequality it also gives, at every r,

| ∫ φⱼ(r′) χ(r′) / |r − r′| d³r′ | ≤ 2 ‖∇φⱼ‖ ‖χ‖.

Hence J is a bounded function and K a bounded operator. There is consequently a constant c₁, fixed by the nuclear charges and the orbitals, such that

‖Vχ‖ ≤ c₁ ‖χ‖₁.   (3)

3. The kernel

Let μ be positive and s square integrable, and consider the equation

(−∇² + μ²) χ = s.   (4)

Take the Fourier transform with the convention χ̂(k) = ∫ exp(−ik·r) χ(r) d³r. Equation (4) becomes (k² + μ²) χ̂ = ŝ. The factor k² + μ² is at least μ², so we can divide by it, and (4) has one and the same square-integrable solution however it is found: χ̂ = ŝ/(k² + μ²).

To return to position space, consider the bound-state Helmholtz kernel

G_μ(r) = exp(−μr) / (4πr).   (5)

The average of exp(−ik·r) over directions is sin(kr)/(kr). The transform of (5) is therefore

Ĝ_μ(k) = (1/k) ∫₀^∞ exp(−μr) sin(kr) dr = 1/(k² + μ²).

Since G_μ is integrable, the convolution theorem applies, and the solution of (4) is

χ(r) = (G_μ ∗ s)(r) = ∫ G_μ(r − r′) s(r′) d³r′.   (6)

Furthermore √(1 + k²)/(k² + μ²) is a bounded function of k. Calling its maximum c₂ and using Parseval's theorem, we have

‖G_μ ∗ s‖₁ ≤ c₂ ‖s‖,   (7)

so the convolution turns every square-integrable source into an admissible function. For a negative energy ε = −μ²/2 we have T − ε = ½(−∇² + μ²), and the result can be written

(T − ε)⁻¹ s = 2 G_μ ∗ s.   (8)

4. The integral equations

In (2), move the diagonal term Fᵢᵢφᵢ to the left and the potential term to the right:

(T − Fᵢᵢ) φᵢ = −sᵢ,   with   sᵢ = Vφᵢ − Σ_(j≠i) Fᵢⱼ φⱼ.

The source sᵢ is square integrable by (3), and Fᵢᵢ is negative. Equation (8) therefore applies and gives the result:

φᵢ = −2 G_μᵢ ∗ [ (V_nuc + J − K) φᵢ − Σ_(j≠i) Fᵢⱼ φⱼ ],   μᵢ = √(−2Fᵢᵢ).   (9)

Each orbital has its own kernel, whose range 1/μᵢ is set by its own diagonal element. The premise of negative orbital energies entered at the division in Fourier space: for Fᵢᵢ ≥ 0 the factor k² − 2Fᵢᵢ would vanish at some real k.

For equivalence we need the converse as well. Suppose that admissible orthonormal functions satisfy (9), with V built from these functions, but with some numbers λᵢⱼ in place of the Fᵢⱼ and with every λᵢᵢ negative. Applying −∇² + μᵢ² to both sides undoes the convolution, by (4) and (6), and leaves (T + V)φᵢ = Σⱼ λᵢⱼ φⱼ. The scalar product with φⱼ then shows that λᵢⱼ = Fᵢⱼ. Under the premises of section 1, equations (2) and (9) thus have the same solutions. No separate boundary condition has to be imposed on (9), since (7) makes its right side admissible.

5. One step of the iteration

Take orthonormal trial orbitals φᵢ and estimates λᵢⱼ of the Fock matrix with negative diagonal elements. Build V and the sources sᵢ from them, set μᵢ = √(−2λᵢᵢ), and compute the new functions

ψᵢ = −2 G_μᵢ ∗ sᵢ.

By (8) these obey Tψᵢ = λᵢᵢψᵢ − sᵢ. Their kinetic matrix is therefore

⟨ψₖ|T|ψᵢ⟩ = λᵢᵢ ⟨ψₖ|ψᵢ⟩ − ⟨ψₖ|sᵢ⟩,   (10)

which you can evaluate without differentiating anything. If the ψᵢ are linearly independent, orthonormalising them is a linear transformation, and the same transformation carries (10) over to the new orbitals. The new V, and with it the rest of the new Fock matrix, consists of integrals. The whole cycle is thus free of derivatives, and it can be repeated as long as the diagonal elements stay negative. If a step returns ψᵢ = φᵢ for every i, the converse proved above shows that we hold a Hartree–Fock solution.

The step also determines the shape of ψᵢ at a nucleus. Let the trial orbitals be bounded and continuous, and let ρ be the distance from nucleus A. Near A the source is −Z_A φᵢ/ρ plus a bounded function. The function ψᵢ is bounded and continuous, being the convolution of two square-integrable functions. Integrate ∇²ψᵢ = μᵢ²ψᵢ + 2sᵢ over a ball of radius ρ about A. By Gauss's theorem the left side gives 4πρ² times the radial slope of the spherical average of ψᵢ. On the right the singular term gives −4πZ_A φᵢ(A) ρ² to leading order, while the bounded terms contribute in order ρ³. Dividing by 4πρ² and letting ρ tend to zero,

slope at A of the spherical average of ψᵢ = −Z_A φᵢ(A).   (11)

A smooth trial orbital that does not vanish at the nucleus therefore acquires a cusp in a single step. At a solution, where ψᵢ = φᵢ, the slope divided by the value is −Z_A, which is Kato's cusp condition.

6. The energy update

Now hold V fixed and consider one canonical orbital, so that the off-diagonal terms in (9) are absent and the problem is (T + V)φ = εφ. For an admissible trial function φ with Vφ ≠ 0 and a trial energy ε < 0, the step reads

ψ = −(T − ε)⁻¹ Vφ = −2 G_μ ∗ (Vφ),   μ = √(−2ε).   (12)

Write Δ = ψ − φ and define the number

f(ε) = ⟨Vφ|ψ − φ⟩.

If φ is an eigenfunction and ε its eigenvalue, then ψ = φ and f vanishes. We may therefore correct ε by taking a Newton step towards a zero of f at fixed φ. In Fourier space (T − ε)⁻¹ is multiplication by 1/(k²/2 − ε), whose derivative with respect to ε is its own square. Using this and the symmetry of the operator,

df/dε = −⟨Vφ|(T − ε)⁻²|Vφ⟩ = −⟨ψ|ψ⟩.   (13)

The Newton step δε = −f/(df/dε) is then

δε = ⟨Vφ|ψ − φ⟩ / ⟨ψ|ψ⟩.   (14)

It needs two scalar products of functions that the step has already produced, and no derivative. In (14) you must use ψ as it comes from (12), before normalising it. The normalisation of φ itself cancels, because ψ is linear in φ.

To find the error left after this update, I compare it with the Rayleigh quotient Q[χ] = ⟨χ|T + V|χ⟩/⟨χ|χ⟩. From (12), Tψ = εψ − Vφ, so that

⟨ψ|T + V|ψ⟩ = ε⟨ψ|ψ⟩ + ⟨ψ|V|Δ⟩.

Insert ψ = φ + Δ in the last term and divide by ⟨ψ|ψ⟩:

Q[ψ] = ε + δε + ⟨Δ|V|Δ⟩/⟨ψ|ψ⟩.   (15)

Let φₑ be an eigenfunction of T + V with eigenvalue εₑ < 0, and write φ = φₑ + η, ε = εₑ + σ and ψ = φₑ + ξ. Subtracting (T − ε)φₑ = −Vφₑ − σφₑ from (T − ε)ψ = −Vφ gives

ξ = (T − ε)⁻¹ (σφₑ − Vη).

By (3), (7) and (8), for ε near εₑ the size ‖ξ‖₁ is at most a constant times |σ| + ‖η‖₁, and the same holds for Δ = ξ − η. Because T + V − εₑ is symmetric and annihilates φₑ, we have Q[ψ] − εₑ = ⟨ξ|T + V − εₑ|ξ⟩/⟨ψ|ψ⟩. With (15) this becomes

ε + δε − εₑ = [ ⟨ξ|T + V − εₑ|ξ⟩ − ⟨Δ|V|Δ⟩ ] / ⟨ψ|ψ⟩.   (16)

The first term in the bracket is bounded by a constant times ‖ξ‖₁² and the second by a constant times ‖Δ‖₁², while the denominator tends to ‖φₑ‖². The updated energy is therefore wrong in second order when the trial energy and the trial orbital are wrong in first order.

Two inequalities follow as well. First, let V be a multiplicative potential that is nowhere positive, and let ε_min be the lowest eigenvalue of T + V. Then ⟨Δ|V|Δ⟩ ≤ 0, and (15) with the variational principle gives ε + δε ≥ Q[ψ] ≥ ε_min.

Second, (12) implies (T − ε)Δ = −(T + V − ε)φ. Take the scalar product of this relation once with Δ and once with φ, and eliminate ⟨Δ|T − ε|φ⟩ between the two results:

f(ε) = ⟨φ|T + V − ε|φ⟩ − ⟨Δ|T − ε|Δ⟩.

If we choose ε = Q[φ], the first term vanishes. The operator T − ε is positive, so δε is then negative unless Δ = 0. For a nowhere positive potential and the starting energy ε = Q[φ] < 0, the two inequalities combine to

ε_min ≤ ε + δε ≤ Q[φ].   (17)

7. One step for H₂

For the equilibrium distance I assume the round value R = 1.4 bohr, and the numbers that follow belong to this model. The protons lie on the z axis at ±b, with b = R/2. There is one occupied orbital φ, so the sum over j ≠ i in (9) is empty. If J₁ is the Coulomb potential of the density φ², then Jφ = 2J₁φ and Kφ = J₁φ. The source is therefore Vφ with the multiplicative potential

V = −1/r₁ − 1/r₂ + J₁,

where r₁ and r₂ are the distances to the protons. This is the potential that I hold fixed.

As the trial orbital I take a normalised Gaussian at the midpoint of the bond,

φ = N exp(−ar²),   N = (2a/π)^(3/4),

with the assumed exponent a = 0.33 bohr⁻². Gauss's law gives J₁(r) = erf(√(2a) r)/r. The attraction of the density to each proton is then −J₁(b), its self-repulsion ⟨φ|J₁|φ⟩ is 2√(a/π), and the kinetic energy of φ is 3a/2. Hence

⟨φ|V|φ⟩ = −(2/b) erf(√(2a) b) + 2√(a/π) = -1.0053 hartree,

ε₀ = Q[φ] = 3a/2 + ⟨φ|V|φ⟩ = -0.5103 hartree,

and the kernel has μ = √(−2ε₀) = 1.0103 bohr⁻¹.

This V is negative everywhere, as (17) requires. The mean of r₁² and r₂² is r² + b², so by convexity 1/r₁ + 1/r₂ ≥ 2/√(r² + b²). For r² > b²/3 this exceeds 1/r, which exceeds J₁. For r² ≤ b²/3 it is at least √3/b = 2.47 hartree, whereas J₁ is at most J₁(0) = 2√(2a/π) = 0.917 hartree.

To do the convolution, I write the source as a superposition of the Gaussians g(w; r) = (πw)^(−3/2) exp(−r²/w), each of unit integral. Start from

1/|r − A| = (2/√π) ∫₀^∞ exp(−t²|r − A|²) dt,

multiply by φ, complete the square in r, and substitute u² = t²/(a + t²). With the abbreviations C = 2πN/a, w(u) = (1 − u²)/a and p(u) = exp(−ab²u²), the result for either proton is

φ(r)/|r − A| = C ∫₀¹ p(u) g(w(u); r − u²A) du.

The potential J₁ has the same representation in t, with A = 0 and the upper limit √(2a). That limit corresponds to u₀ = √(2/3), so

J₁(r) φ(r) = C ∫₀^u₀ g(w(u); r) du.

Let Y(w, d) be the value of G_μ ∗ g at a distance d from the centre of the Gaussian. The angular integration in (6) leaves

Y(w, d) = [1/(2μd)] ∫ x g(w; x) exp(−μ|d − x|) dx,

with x running over the whole real line. Splitting the range at x = d and completing the squares gives

Y(w, d) = [exp(μ²w/4)/(8πd)] × [ exp(−μd) erfc(μ√w/2 − d/√w) − exp(μd) erfc(μ√w/2 + d/√w) ].

This is an even function of d, and its limit at d = 0 is

Y(w, 0) = [ 2/√(πw) − μ exp(μ²w/4) erfc(μ√w/2) ] / (4π).

On the molecular axis the new orbital (12) is therefore

ψ(z) = 2C ∫₀¹ p(u) [ Y(w(u), z − bu²) + Y(w(u), z + bu²) ] du − 2C ∫₀^u₀ Y(w(u), z) du.   (18)

Both scalar products in (14) follow from the single quantity M(μ) = ⟨Vφ|G_μ ∗ (Vφ)⟩. By (12), ⟨Vφ|ψ⟩ = −2M. By (13), with dε = −μ dμ, we have ⟨ψ|ψ⟩ = −(2/μ) dM/dμ.

The Fourier transform of g is exp(−k²w/4), so the parameters w of two Gaussians add under convolution. Two Gaussians whose centres are a distance d apart thus contribute Y(W, d) to M, with W = w(u) + w(v). Collecting the terms of equal protons, of different protons, of a proton with J₁, and of J₁ with itself,

M/C² = 2 ∫₀¹ du ∫₀¹ dv p(u) p(v) [ Y(W, b(u² − v²)) + Y(W, b(u² + v²)) ]
       − 4 ∫₀¹ du ∫₀^u₀ dv p(u) Y(W, bu²)
       + ∫₀^u₀ du ∫₀^u₀ dv Y(W, 0).

Numerical quadrature of this expression and of its derivative with respect to the parameter μ gives

⟨Vφ|ψ⟩ = -1.0674 hartree,   ⟨ψ|ψ⟩ = 1.0745.

The update (14) is then

δε = (−2M − ⟨φ|V|φ⟩)/⟨ψ|ψ⟩ = -0.0577 hartree,

ε₁ = ε₀ + δε = -0.5681 hartree.

By (17), both ε₀ and ε₁ are upper bounds on the lowest eigenvalue in this fixed potential, and the step has lowered the bound by 1.57 eV.

Equation (18) shows you what has happened to the orbital. Its values on the axis, in bohr^(−3/2), are as follows.

At z = 0.7 bohr (the proton): φ = 0.264, ψ/‖ψ‖ = 0.382.
At z = 2.0 bohr: φ = 0.0829, ψ/‖ψ‖ = 0.0905.
At z = 4.0 bohr: φ = 0.00158, ψ/‖ψ‖ = 0.00777.

The normalised orbital has grown both at the proton and at the most distant of these points. By (11), the slope of its spherical average at the proton, divided by its value there, is −φ(b)/ψ(b) = −0.667 bohr⁻¹. This lies between the value 0 of the smooth Gaussian and the value −1 required of a solution, so ψ is not yet self-consistent. The next cycle starts from ψ/‖ψ‖, with J₁ rebuilt from its density.

With best wishes